# Edge density and width of a collisionless cold-ion slab plasma: test program

```python
"""Cold-ion slab plasma with uniform ionization frequency nu.
Result under test: the quasineutral region ends where u = c, with
    n_edge/n_centre = 1/2   and   half-width = (pi/2 - 1) c/nu,
if newborn ions start at rest and must be accelerated (momentum loading).
n: plasma density, u: ion fluid speed, c = sqrt(T/m): Bohm speed,
M = u/c, T: electron temperature as an energy, m: ion mass.
The neglected effects are sized for a low-pressure etch-reactor example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import dawsn

WIDTH = np.pi / 2 - 1
WIDTH_UNLOADED = 2 / 3


def integrate_primitive(loaded, fraction=0.95):
    """Integrate continuity and force balance for n and u from the centre."""
    c, nu, n0 = 1.7, 0.6, 3.0
    width = WIDTH if loaded else WIDTH_UNLOADED

    def slopes(x, state):
        n, u = state
        matrix = np.array([[u, n], [c**2, n * u]])
        return np.linalg.solve(matrix, [nu * n, -loaded * nu * n * u])

    stop = fraction * width * c / nu
    sol = solve_ivp(slopes, (0, stop), [n0, 0.0], rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.t * nu / c, sol.y[0] / n0, sol.y[1] / c


def absorbing_slab(cells, loaded=1, friction=0.0, duration=15.0):
    """Evolve the fluid in time between a symmetry plane and vacuum.

    Units: half-width = c = 1. The ionization frequency is adjusted to
    balance the loss. friction = half-width / ion mean free path.
    Returns edge/centre density and nu * half-width / c.
    """
    dx = 1 / cells
    dt = 0.4 * dx
    n = np.ones(cells)
    q = 0.5 * (np.arange(cells) + 0.5) * dx
    ratio = nu = np.nan
    for _ in range(int(duration / dt)):
        u = q / n
        nl = np.concatenate(([n[0]], n[:-1]))
        ul = np.concatenate(([-u[0]], u[:-1]))
        ql = nl * ul
        sl = np.minimum(np.minimum(ul, u) - 1, 0)
        sr = np.maximum(np.maximum(ul, u) + 1, 0)
        f1 = (sr * ql - sl * q + sl * sr * (n - nl)) / (sr - sl)
        f2 = (sr * (ql * ul + nl) - sl * (q * u + n)
              + sl * sr * (q - ql)) / (sr - sl)
        # Exact isothermal expansion into vacuum at the absorbing side.
        speed = max(u[-1], 1.0)
        edge = n[-1] * np.exp(min(u[-1] - 1, 0.0))
        f1 = np.append(f1, edge * speed)
        f2 = np.append(f2, edge * (speed**2 + 1))
        nu = f1[-1] / (n.sum() * dx)
        ratio = edge / n[0]
        dq = nu * q * (1 - loaded) - friction * q * np.abs(u)
        n = n - dt / dx * np.diff(f1) + dt * nu * n
        q = q - dt / dx * np.diff(f2) + dt * dq
    return ratio, nu


# Profiles from the primitive equations against the implicit solutions.
y, density, mach = integrate_primitive(1)
assert np.allclose(y, 2 * np.arctan(mach) - mach, atol=2e-6)
assert np.allclose(density, 1 / (1 + mach**2), atol=2e-6)
y, density, mach = integrate_primitive(0)
assert np.allclose(y, mach - mach**3 / 3, atol=2e-6)
assert np.allclose(density, np.exp(-mach**2 / 2), atol=2e-6)

# The time-dependent slab chooses its own ionization frequency and edge.
# The 2 percent tolerance allows for first-order finite-volume errors.
coarse = absorbing_slab(160)
fine = absorbing_slab(320)
unloaded = absorbing_slab(320, loaded=0)
assert np.allclose(fine, (0.5, WIDTH), rtol=0.02)
assert np.allclose(unloaded, (np.exp(-0.5), WIDTH_UNLOADED), rtol=0.02)


# Mean density and energy account, integrated over the sampled profile.
def mach_at(position):
    """Invert the profile; position is nu*x/c."""
    return brentq(lambda v: 2 * np.arctan(v) - v - position, 0, 1)


# Substituting position = WIDTH*(1-s^2) removes the edge singularity.
def profile_integral(function):
    def integrand(s):
        value = mach_at(WIDTH * (1 - s**2)) if s > 0 else 1.0
        return function(value) * 2 * WIDTH * s
    return quad(integrand, 0, 1, epsabs=1e-9)[0]


mean_density = profile_integral(lambda v: 1 / (1 + v**2)) / WIDTH
assert abs(mean_density - 1 / (np.pi - 2)) < 1e-6
flux = 0.5
field_work = quad(lambda v: v * 2 * v / (1 + v**2)**2, 0, 1)[0] / flux
spread_energy = profile_integral(lambda v: 0.5 * v**2 / (1 + v**2)) / flux
assert abs(field_work - WIDTH) < 1e-8
assert abs(field_work - 0.5 - spread_energy) < 1e-6


# Kinetic model: ions fall freely from rest; eta = -e*potential/T.
def source(eta):
    root = np.sqrt(eta)
    return np.sqrt(2) / np.pi * (1 / root - 2 * dawsn(root))


for eta in (0.1, 0.4, 0.8):
    ion_density = quad(lambda a: source(eta * np.sin(a)**2)
                       * np.sqrt(2 * eta) * np.sin(a), 0, np.pi / 2)[0]
    assert abs(ion_density - np.exp(-eta)) < 1e-7
eta_edge = brentq(source, 0.1, 2)
kinetic_ratio = np.exp(-eta_edge)
kinetic_width = quad(lambda t: source(t * t) * np.exp(t * t) * 2 * t,
                     0, np.sqrt(eta_edge))[0]
kinetic_flux = quad(lambda t: source(t * t) * 2 * t,
                    0, np.sqrt(eta_edge))[0]

# Example inputs, in engineering units, with SI values where needed.
half_cm, pressure_mtorr, gas_k = 2.5, 0.5, 300.0
mass_u, centre_cm3 = 40.0, 1e10
rate0_cm3, threshold_ev, sigma_cm2 = 5e-8, 16.0, 1e-14
mass = mass_u * const.atomic_mass
pressure = pressure_mtorr * 1e-3 * const.torr
gas_cm3 = pressure / (const.k * gas_k) * 1e-6


def bohm_cm(t_ev):
    return 100 * np.sqrt(t_ev * const.e / mass)


def rate(t_ev):
    return rate0_cm3 * np.exp(-threshold_ev / t_ev)


def balance_temperature(width):
    return brentq(lambda t: rate(t) * gas_cm3 * half_cm
                  - width * bohm_cm(t), 1, 50)


t_ev = balance_temperature(WIDTH)
c_cm = bohm_cm(t_ev)
nu_s = rate(t_ev) * gas_cm3
edge_cm3 = centre_cm3 / 2
wall_flux = edge_cm3 * c_cm
volume_source = nu_s * centre_cm3 * mean_density * half_cm
assert abs(volume_source / wall_flux - 1) < 1e-6

# Friction with a constant ion mean free path.
path_cm = 1 / (gas_cm3 * sigma_cm2)
collisionality = half_cm / path_cm


def friction_width(delta):
    return quad(lambda v: (1 - v**2) / (1 + v**2 + delta * v**3), 0, 1)[0]


delta = brentq(lambda d: d * friction_width(d) - collisionality, 0, 20)
rub_width = friction_width(delta)
rub_ratio = np.exp(-quad(lambda v: (2 * v + delta * v**2)
                         / (1 + v**2 + delta * v**3), 0, 1)[0])
rub_slab = absorbing_slab(320, friction=collisionality)
assert np.allclose(rub_slab, (rub_ratio, rub_width), rtol=0.02)
t_rub = balance_temperature(rub_width)

# Floating wall and ion-only sheath, starting from negligible ion energy.
debye_cm = 100 * np.sqrt(const.epsilon_0 * t_ev
                         / (edge_cm3 * 1e6 * const.e))
electron_mean = np.sqrt(8 * t_ev * const.e / (np.pi * const.m_e)) * 100
sheath_drop = np.log(electron_mean / (4 * c_cm))
# With drop = z^4 the integrand is smooth at the sheath edge.
sheath_cm = debye_cm * quad(
    lambda z: 4 * z**2 / (np.sqrt(2) * 2**0.25), 0, sheath_drop**0.25)[0]
child_cm = debye_cm * np.sqrt(2) / 3 * (2 * sheath_drop)**0.75
assert abs(sheath_cm / child_cm - 1) < 1e-8
wall_drop_ev = t_ev * (np.log(2) + sheath_drop)
gas_speed = 100 * np.sqrt(8 * const.k * gas_k / (np.pi * mass))
ionized_share = rate(t_ev) * centre_cm3 * half_cm / gas_speed
pressure_ratio = centre_cm3 * 1e6 * t_ev * const.e / pressure


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("GENERAL RESULTS (width means nu*half-width/c)")
show("Loaded formula, edge/centre density", 1 / (1 + 1**2))
show("Loaded formula, width", WIDTH, digits=5)
show("Loaded slab, 160 cells, density ratio", coarse[0])
show("Loaded slab, 160 cells, width", coarse[1])
show("Loaded slab, 320 cells, density ratio", fine[0])
show("Loaded slab, 320 cells, width", fine[1])
show("Unloaded formula, density ratio", np.exp(-0.5))
show("Unloaded formula, width", WIDTH_UNLOADED)
show("Unloaded slab, density ratio", unloaded[0])
show("Unloaded slab, width", unloaded[1])
show("Mean/centre density", mean_density)
show("Field work per escaping ion", field_work, "T")
show("Discarded spread energy per ion", spread_energy, "T")
show("Kinetic edge potential drop", eta_edge, "T/e")
show("Kinetic density ratio", kinetic_ratio)
show("Kinetic width", kinetic_width)
show("Kinetic flux/(centre density*c)", kinetic_flux)
print("EXAMPLE INPUTS")
show("Half-width", half_cm, "cm")
show("Gas pressure", pressure_mtorr, "mTorr")
show("Gas temperature", gas_k, "K")
show("Ion mass", mass_u, "u")
show("Centre density", centre_cm3, "cm^-3")
show("Ionization rate prefactor", rate0_cm3, "cm^3/s")
show("Ionization threshold", threshold_ev, "eV")
show("Ion-neutral cross-section", sigma_cm2, "cm^2")
print("EXAMPLE RESULTS")
show("Gas density", gas_cm3, "cm^-3")
show("Electron temperature", t_ev, "eV")
show("Bohm speed", c_cm, "cm/s")
show("Ionization rate coefficient", rate(t_ev), "cm^3/s")
show("Ionization frequency", nu_s, "s^-1")
show("Edge density", edge_cm3, "cm^-3")
show("Ion flux at the quasineutral edge", wall_flux, "cm^-2 s^-1")
show("Ion current density", wall_flux * const.e * 1e3, "mA/cm^2")
show("Centre-to-edge potential drop", t_ev * np.log(2), "V")
for v in (0.25, 0.5, 0.75):
    position = (2 * np.arctan(v) - v) * c_cm / nu_s
    print(f"At M={v}: x={position:.3f} cm, n/n0={1/(1+v*v):.4f}")
print("NEGLECTED EFFECTS")
show("Ion mean free path", path_cm, "cm")
show("Half-width/mean free path", collisionality)
show("With friction, density ratio", rub_ratio)
show("With friction, width", rub_width)
show("Friction slab, density ratio", rub_slab[0])
show("Friction slab, width", rub_slab[1])
show("With friction, electron temperature", t_rub, "eV")
show("Edge Debye length", debye_cm, "cm")
show("Ion-only sheath thickness", sheath_cm, "cm")
show("Centre-to-wall potential drop", wall_drop_ev, "V")
show("Gas/electron temperature", const.k * gas_k / (t_ev * const.e))
show("Neutral share ionized per half-width transit", ionized_share)
show("Electron/gas pressure", pressure_ratio)
print("no test failed")
```

Output:

```
GENERAL RESULTS (width means nu*half-width/c)
Loaded formula, edge/centre density: 0.5
Loaded formula, width: 0.5708
Loaded slab, 160 cells, density ratio: 0.4991
Loaded slab, 160 cells, width: 0.569
Loaded slab, 320 cells, density ratio: 0.4996
Loaded slab, 320 cells, width: 0.5699
Unloaded formula, density ratio: 0.6065
Unloaded formula, width: 0.6667
Unloaded slab, density ratio: 0.6056
Unloaded slab, width: 0.6653
Mean/centre density: 0.876
Field work per escaping ion: 0.5708 T
Discarded spread energy per ion: 0.0708 T
Kinetic edge potential drop: 0.854 T/e
Kinetic density ratio: 0.4257
Kinetic width: 0.5721
Kinetic flux/(centre density*c): 0.4871
EXAMPLE INPUTS
Half-width: 2.5 cm
Gas pressure: 0.5 mTorr
Gas temperature: 300 K
Ion mass: 40 u
Centre density: 1e+10 cm^-3
Ionization rate prefactor: 5e-08 cm^3/s
Ionization threshold: 16 eV
Ion-neutral cross-section: 1e-14 cm^2
EXAMPLE RESULTS
Gas density: 1.609e+13 cm^-3
Electron temperature: 7.587 eV
Bohm speed: 4.278e+05 cm/s
Ionization rate coefficient: 6.069e-09 cm^3/s
Ionization frequency: 9.767e+04 s^-1
Edge density: 5e+09 cm^-3
Ion flux at the quasineutral edge: 2.139e+15 cm^-2 s^-1
Ion current density: 0.3427 mA/cm^2
Centre-to-edge potential drop: 5.259 V
At M=0.25: x=1.051 cm, n/n0=0.9412
At M=0.5: x=1.871 cm, n/n0=0.8000
At M=0.75: x=2.352 cm, n/n0=0.6400
NEGLECTED EFFECTS
Ion mean free path: 6.213 cm
Half-width/mean free path: 0.4024
With friction, density ratio: 0.477
With friction, width: 0.5451
Friction slab, density ratio: 0.4768
Friction slab, width: 0.5444
With friction, electron temperature: 7.377 eV
Edge Debye length: 0.02896 cm
Ion-only sheath thickness: 0.07305 cm
Centre-to-wall potential drop: 40.76 V
Gas/electron temperature: 0.003407
Neutral share ionized per half-width transit: 0.003807
Electron/gas pressure: 0.1824
no test failed
```
